Shot noise of a single trap at large bias

**Problem**

A thin insulating film between two electrodes contains one trap, which holds either no electron or one spinless electron. The bias is large: an empty trap is filled from the emitter at rate Γ_L, a filled trap is emptied into the collector at rate Γ_R, and the reverse transfers are negligible. Both steps are memoryless, so the chance of a transfer in the next short interval depends on the present filling alone. No other current crosses the film. The rates are in the ratio Γ_L:Γ_R = 3:1.

Find the Fano factor

F = S(0)/(2eI),

where I is the mean current, e > 0 the elementary charge and S(0) the one-sided current noise at zero frequency. With C(τ) the autocovariance of the current at time separation τ, the convention is

S(ω) = 2 ∫ C(τ) cos(ωτ) dτ, over all τ from −∞ to ∞.

Electrons that cross independently at random moments give F = 1 in this convention.

**A tempting solution**

Let n(t) be the filling, 0 or 1, and P(t) the probability that n = 1. Filling needs an empty trap and emptying a filled one, so

dP/dt = Γ_L(1 − P) − Γ_R P = Γ_L − ΓP, with Γ = Γ_L + Γ_R.

The solution is

P(t) = p + [P(0) − p] e^(−Γt), p = Γ_L/Γ.

For the ratio 3:1 the mean filling is p = 3/4. The mean current is

I = eΓ_R p = eΓ_LΓ_R/Γ.

Now regard the trap as a gate. While it is filled, electrons leave at random at rate Γ_R; while it is empty, none leave. The noise then seems to have two parts: the shot noise 2eI of random departures, and the noise of the switching current eΓ_R n(t).

For the second part, the product n(0)n(τ) differs from zero if the trap is filled at both times. For τ > 0 its mean is p times P(τ) with P(0) = 1, so the covariance of the filling is

p[p + (1 − p)e^(−Γτ)] − p² = p(1 − p)e^(−Γτ).

The integral of e^(−Γ|τ|) over all τ is 2/Γ. The switching noise is therefore

2 · e²Γ_R² · p(1 − p) · 2/Γ = 4e²Γ_R² p(1 − p)/Γ.

Division by 2eI = 2e²Γ_R p gives 2Γ_R(1 − p)/Γ = 2Γ_R²/Γ², and the sum of both parts is

F = 1 + 2Γ_R²/Γ² = 1 + 2/16 = 1.125 (wrong).

**The fault**

A limiting case exposes the error. Let Γ_L be far smaller than Γ_R. Electrons then enter rarely and leave almost at once, so their departures are as random as their entries and F must approach 1. The formula above approaches 3.

The covariance of the filling was computed correctly. The error lies in adding it to 2eI as if departures left the filling unchanged. A departure is possible if the trap is filled, but it leaves the trap empty. The gate picture uses P(0) = 1 for the time just after a departure, where P(0) = 0 is required. It lets the same filled trap send out electron after electron, although it holds one.

The gate picture does apply to a different current: one that passes near the trap without changing its filling, and that flows at a fixed random rate while the trap is filled and stops while it is empty.

**The right solution**

Treat the collector current as a train of short pulses of charge e with mean rate ν = I/e. Let h(τ) be the rate of departures at a time τ after a given departure. A pulse correlates with itself, which gives a delta function, and with other pulses through h:

C(τ) = e²ν δ(τ) + e²ν[h(|τ|) − ν].

Insert this into S(ω) and divide by 2eI = 2e²ν. The two halves of the τ axis contribute equally, so

F(ω) = 1 + 2 ∫₀^∞ [h(τ) − ν] cos(ωτ) dτ.

After a departure P(0) = 0, hence P(τ) = p(1 − e^(−Γτ)). Since h = Γ_R P and ν = Γ_R p,

h(τ) − ν = −Γ_R p e^(−Γτ).

The sign is negative: a departure makes another one less likely until the trap has had time to refill. With ∫₀^∞ e^(−Γτ) cos(ωτ) dτ = Γ/(Γ² + ω²) and pΓ = Γ_L,

F(ω) = 1 − 2Γ_LΓ_R/(Γ² + ω²).

At zero frequency, use Γ² − 2Γ_LΓ_R = Γ_L² + Γ_R²:

F = 1 − 2Γ_LΓ_R/Γ² = (Γ_L² + Γ_R²)/(Γ_L + Γ_R)².

For rates 3 and 1 in any common unit,

**F = (9 + 1)/16 = 0.625.**

The noise is smaller than that of independent electrons, whereas the tempting solution made it larger.

**The same result by counting**

A second derivation uses no pulse correlations. Let N be the number of electrons delivered to the collector in time t. The variance of the charge eN is the double time integral of C, which for long t grows as t∫C(τ)dτ = tS(0)/2. Thus S(0) = 2e² Var(N)/t and I = e⟨N⟩/t, so F is the long-time limit of Var(N)/⟨N⟩.

Let p₀(N,t) and p₁(N,t) be the probabilities that N electrons have arrived and the trap is empty or filled. Then

dp₀(N)/dt = −Γ_L p₀(N) + Γ_R p₁(N − 1),

dp₁(N)/dt = Γ_L p₀(N) − Γ_R p₁(N).

The shifted argument records that emptying the trap raises the count by one. Define g₀ = Σ e^(χN) p₀(N) and g₁ = Σ e^(χN) p₁(N). Shifting the summation index turns the term with N − 1 into e^χ g₁:

dg₀/dt = −Γ_L g₀ + Γ_R e^χ g₁,

dg₁/dt = Γ_L g₀ − Γ_R g₁.

Solutions proportional to e^(λt) require

(λ + Γ_L)(λ + Γ_R) = Γ_LΓ_R e^χ,

or, after multiplying out,

λ² + Γλ − Γ_LΓ_R(e^χ − 1) = 0.

At χ = 0 the roots are 0 and −Γ. The root that starts from 0 dominates at long times, so ln⟨e^(χN)⟩ grows as λ(χ)t. The first and second derivatives of this logarithm at χ = 0 are the mean and the variance of N. Differentiate the quadratic equation once and twice:

2λλ′ + Γλ′ = Γ_LΓ_R e^χ,

2λ′² + 2λλ″ + Γλ″ = Γ_LΓ_R e^χ.

At χ = 0, where λ = 0, these give

λ′ = Γ_LΓ_R/Γ,

λ″ = (Γ_LΓ_R − 2λ′²)/Γ = λ′ − 2λ′²/Γ.

Therefore F = λ″/λ′ = 1 − 2λ′/Γ = 1 − 2Γ_LΓ_R/Γ², as before. A numerical evolution of the equations for p₀(N) and p₁(N), with rates 3 and 1, gives 0.625000 for the growth of the variance divided by the growth of the mean.

It does not matter at which contact one counts. The numbers that have entered and left differ by the change of the filling, which is at most one. Such a bounded difference changes Var(N) by at most a term of order √t, which vanishes after division by t. The same holds for the current in the external circuit, where each of the two steps contributes a fixed fraction of e. At finite frequency the pulses at the emitter still have the same spectrum as those at the collector, because exchanging the roles of empty and filled exchanges the two rates, and F(ω) above is symmetric in them. The current in the external circuit has a different one, since it combines both steps, and these are correlated in time.

**What the number means**

One cycle consists of a wait for filling, with mean 1/Γ_L, and an independent wait for emptying, with mean 1/Γ_R. The variance of an exponential wait is the square of its mean. The cycle time thus has mean μ = 1/Γ_L + 1/Γ_R and variance σ² = 1/Γ_L² + 1/Γ_R². After n cycles the elapsed time is uncertain by σ√n, which corresponds to σ√n/μ electrons. With n = t/μ this gives Var(N) = σ²t/μ³, and division by ⟨N⟩ = t/μ gives F = σ²/μ². Multiplying numerator and denominator by Γ_L²Γ_R² restores the earlier formula. Two waits in sequence have a smaller relative spread than one, and this is why the flow is more regular.

Let x = Γ_L/Γ. Then F = 1 − 2x(1 − x). The product x(1 − x) is largest at x = 1/2, so equal rates give the minimum, F = 1/2. If one rate is far larger than the other, a single random wait governs the cycle and F approaches 1.

Solving x² − x + (1 − F)/2 = 0 for a given F yields

x = [1 ± √(2F − 1)]/2.

For F = 0.625 the root is √0.25 = 0.5, and x is 0.75 or 0.25. The mean current and the zero-frequency noise together fix the two rates but not which contact has which.

**Spin changes the answer**

Suppose that the electron has two spin states, that Γ_L is the capture rate for each of them, and that double occupation is forbidden. An empty trap is then filled at rate 2Γ_L. Either filled state empties at Γ_R, so their summed probability obeys the equations above with Γ_L replaced by 2Γ_L:

F = (4Γ_L² + Γ_R²)/(2Γ_L + Γ_R)² = 37/49 = 0.755

for Γ_L:Γ_R = 3:1. The value 0.625 returns if 3:1 is the ratio of the total capture rate to the emission rate.

**Numbers for a hafnium oxide film**

Take a 6.0 nm HfO₂ film between TiN electrodes, 30 nm × 30 nm in area, at 1.2 V and 300 K. Choose Γ_L = 3×10⁵ s⁻¹ and Γ_R = 1×10⁵ s⁻¹. The mean cycle time is 3.33 μs + 10 μs = 13.33 μs, and one electron per cycle gives

I = e/(13.33 μs) = 12.02 fA.

The noise of independent electrons would be 2eI = 3.850×10⁻³³ A²/Hz. The trap gives

S(0) = 0.625 × 3.850×10⁻³³ = 2.41×10⁻³³ A²/Hz,

whose square root is 49 aA/√Hz. A resistor of 6.9 TΩ at 300 K has the same thermal current noise, 4k_BT/R, and any smaller resistor across the amplifier input adds more noise than the trap supplies. The corner frequency Γ/2π is 63.7 kHz. For the collector pulses F is 0.6251 at 1 kHz but 0.892 at 100 kHz, so 1 kHz counts as zero frequency here. An amplifier measures the current in the external circuit, not the collector pulses. If the capture step carries the fraction 2.6/6.0 of e (a trap 2.6 nm from the emitter, as below) and the emission step the rest, that current has F = 0.625 at 1 kHz and 0.542 at 100 kHz, so it falls with frequency instead of rising.

To judge "large bias", place the trap 2.6 nm from the emitter and 1.7 eV below the oxide band edge, with a barrier of 2.0 eV at the emitter. The potential drop up to the trap is 1.2 × 2.6/6.0 = 0.52 eV, so the level lies at 2.0 − 0.52 − 1.7 = −0.22 eV from the emitter Fermi level. It is 0.98 eV above that of the collector. Let the reverse rates be smaller than the forward ones by exp(−0.22 eV/k_BT) and exp(−0.98 eV/k_BT). F then becomes 0.625 at 300 K and 0.626 at 400 K, with the forward rates held fixed. The bias is large enough.

Direct tunnelling through the whole film can matter more. A semiclassical estimate with a tunnelling mass of 0.15 free-electron masses gives a leakage of 1.24 fA. This figure is uncertain by more than a factor of ten. It uses the free-electron mass in the electrodes, lets only the energy of motion across the film enter the decay, and omits the image force. Conserving the momentum parallel to the film lowers it to 0.19 fA, an image force with permittivity 4.4 raises it to about 20 fA, and a mass of 0.13 or 0.17 gives 9.8 or 0.18 fA. Take 1.24 fA as an example value. If its electrons cross at random moments, at a steady rate independent of the trap, the leakage alone has F = 1 and the noises add:

F = (0.625 × 12.02 + 1.24)/(12.02 + 1.24) = 0.660.

Lowering the barrier by 0.2 eV, with the trap current held fixed, raises the leakage to 9.27 fA and F to 0.788.

The trapped charge may also hinder the leakage. In the extreme case direct transfers occur at rate r while the trap is empty and stop while it is filled. The trap is then empty after every arrival at the collector, whether direct or from the trap. The arrival rate is r for an empty trap and Γ_R for a filled one, so Γ_R − r replaces Γ_R in the deviation h − ν, and

F = 1 − 2p(Γ_R − r)/Γ.

With er equal to the two leakage currents, F is 0.654 and 0.842. Blocking thus lowers F for the small leakage and raises it for the large one. The excess over 0.625 is 2pr/Γ with blocking and 0.375r/(ν + r) without. They are equal when ν + r = 0.375Γ/(2p) = 10⁵ s⁻¹. Since ν = 0.75×10⁵ s⁻¹, this means r = 0.25×10⁵ s⁻¹, or 4.0 fA, which lies between the two cases. Full blocking is a limit that this film does not reach: the electrodes screen the trapped charge within a few nanometres, and an estimate with image charges blocks only about 1 to 3 % of the 900 nm² area, which leaves F within 0.001 of the unblocked values 0.660 and 0.788.

**How close this is to a real film**

The barrier, mass and trap depth are rough typical values for HfO₂, and the field of 2 MV/cm is below its breakdown field, which is roughly a few MV/cm. The rates are chosen. Elastic tunnelling with a rough attempt rate of 10¹³ s⁻¹ would give 5.4×10⁶ and 1.5×10⁶ s⁻¹; rearrangement of the lattice around the trapped charge can lower such rates, but its size was not calculated. Spin was treated above. Of the other assumptions that may fail, two are considered here. One is the absence of leakage, whose failure moves F from 0.625 to 0.66 and 0.79 for the two example currents above. Since the leakage itself is poorly known, other plausible choices of mass, barrier and image force put F anywhere from 0.625 to nearly 1. The other is the single trap: one trap in this volume corresponds to 1.85×10¹⁷ cm⁻³, and a film with a higher density holds several. If these conduct independently, each by the two-step process, their noises and currents add, and F is the average of the individual values weighted by current, between 1/2 and 1. Traps that exchange electrons or shift each other's levels need a larger set of rate equations. A measured 0.625 would therefore not by itself establish a single trap with rates in the ratio 3:1.

The numerical output below lists the main values.

Calculated quantities

```
CHECKS, rate ratio 3:1
F from evolved count distribution: 0.625000
F from sampled cycle times: 0.6254
F from sampled counts in windows: 0.627
F from coherent level: 0.625000
F for equal rates, counted: 0.5000
GL/(GL+GR) from F, two roots: 0.7500, 0.2500
EXAMPLE INPUTS
capture rate GL: 3.0e+05 1/s; emission rate GR: 1.0e+05 1/s
film thickness: 6.0 nm; side: 30 nm
bias: 1.2 V; temperature: 300 K
barrier: 2.0 eV; tunnelling mass: 0.15 m0
trap distance from emitter: 2.6 nm
trap depth below band edge: 1.7 eV
attempt rate: 1e+13 1/s
EXAMPLE RESULTS
field: 2.00 MV/cm
mean filling of trap: 0.750
mean cycle time: 13.33 us
current: 12.02 fA
Fano factor: 0.6250
Poisson noise 2eI: 3.850e-33 A^2/Hz
noise S(0): 2.407e-33 A^2/Hz
root of S(0): 49.1 aA/sqrt(Hz)
corner frequency: 63.7 kHz
resistor with equal thermal noise: 6.88 Tohm
CONTEXT AND NEGLECTED EFFECTS
elastic estimate, capture: 5.4e+06 1/s
elastic estimate, emission: 1.5e+06 1/s
trap level below emitter Fermi level: 0.22 eV
trap level above collector Fermi level: 0.98 eV
F with back-transfer, 300 K: 0.62511
F with back-transfer, 400 K: 0.62595
F at 1 kHz: 0.62509
F at 100 kHz: 0.8918
level width over kT: 1.0e-08
F with spin, no double occupation: 0.7551
direct tunnelling current: 1.24 fA
F with steady direct current: 0.6601
F if filled trap blocks direct current: 0.6541
direct current, barrier 0.2 eV lower: 9.27 fA
F with that steady current: 0.7883
F if filled trap blocks that current: 0.8419
density for one trap in film: 1.85e+17 1/cm3
```
